# Coupling of d² ¹D with ds ¹D and its extension to dᴺ: verification in Python

```python
"""Electrostatic coupling of d^N with d^(N-1)s in LS coupling.

Results under test (R2 = R^2(dd,ds), the only radial integral involved):
  <d2 1D|H|ds 1D> = -(2/sqrt(35)) R2
  <d^N psi|H|d^(N-1)(psi1) s> = -sqrt(2N/(7(2L+1))) R2 *
      sum over parents psi' of (-1)^(L+L') (psi'|}psi) <psi'||U2||psi1>
with L1 = L and S' = S1.  (psi'|}psi) is a coefficient of fractional
parentage, the added electron standing last; U2 is the sum of one-electron
unit tensors of rank 2 with <d||u2||d> = 1.
The direct side is evaluated with determinants in the Fock space of d and s.
Twice the spin is stored as an integer (names ending in 2).
"""
from functools import lru_cache
from math import factorial, pi, sqrt
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.sparse import csr_matrix
from scipy.special import gammainc, gammaincc, lpmv
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan, wigner_3j, wigner_6j


@lru_cache(maxsize=None)
def cg(j1, j2, j3, m1, m2, m3):
    """Clebsch-Gordan coefficient; all arguments are doubled integers."""
    args = [Rational(int(a), 2) for a in (j1, j2, j3, m1, m2, m3)]
    return float(clebsch_gordan(*args))


@lru_cache(maxsize=None)
def threej(a, b, c, ma, mb, mc):
    return float(wigner_3j(a, b, c, ma, mb, mc))


# ---- angular integrals by quadrature over spherical harmonics ----
x_nodes, x_weights = np.polynomial.legendre.leggauss(40)


def theta_part(l, m):
    a = abs(m)
    norm = sqrt((2*l + 1)/(4*pi)*factorial(l - a)/factorial(l + a))
    sign = (-1)**a if m < 0 else 1
    return sign*norm*lpmv(a, l, x_nodes)


def c_element(l, m, k, q, lp, mp):
    """<l m| C^k_q |lp mp>"""
    if m != q + mp:
        return 0.0
    product = theta_part(l, m)*theta_part(k, q)*theta_part(lp, mp)
    return sqrt(4*pi/(2*k + 1))*2*pi*float(np.dot(x_weights, product))


for k in (0, 1, 3, 4):
    for m in range(-2, 3):
        if abs(m) <= k:
            assert abs(c_element(2, m, k, m, 0, 0)) < 1e-12
red_dd = c_element(2, 0, 2, 0, 2, 0)/threej(2, 2, 2, 0, 0, 0)
red_ds = c_element(2, 0, 2, 0, 0, 0)/threej(2, 2, 0, 0, 0, 0)
assert abs(red_dd + sqrt(10/7)) < 1e-12 and abs(red_ds - 1) < 1e-12

# rank-2 part of 1/r12 at two sample radii
r_small, r_large = 0.6, 1.5
inverse_distance = 1/np.sqrt(r_small**2 + r_large**2
                             - 2*r_small*r_large*x_nodes)
projected = 2.5*np.dot(x_weights, lpmv(0, 2, x_nodes)*inverse_distance)
assert abs(projected - r_small**2/r_large**3) < 1e-10

# ---- Fock space: ten d spin-orbitals, then two s spin-orbitals ----
MODES = 12
DIM = 2**MODES
states = np.arange(DIM)
bits = (states[:, None] >> np.arange(MODES)) & 1
orbital_m = np.array([m for m in range(-2, 3) for _ in (0, 1)] + [0, 0])
spin2 = np.array([1, -1]*6)
total_m, total_spin2 = bits @ orbital_m, bits @ spin2
count_d, count_s = bits[:, :10].sum(axis=1), bits[:, 10:].sum(axis=1)


def creator(p):
    free = states[bits[:, p] == 0]
    signs = 1.0 - 2.0*(bits[free, :p].sum(axis=1) % 2)
    return csr_matrix((signs, (free + 2**p, free)), shape=(DIM, DIM))


create = [creator(p) for p in range(MODES)]
destroy = [c.T.tocsr() for c in create]


def d_index(m, sp):
    return 2*(m + 2) + (0 if sp == 1 else 1)


def s_index(sp):
    return 10 if sp == 1 else 11


zero = csr_matrix((DIM, DIM))
L_plus, S_plus, U20, pair_create = zero, zero, zero, zero
for m in range(-2, 3):
    for sp in (1, -1):
        p = d_index(m, sp)
        if m < 2:
            step = create[d_index(m + 1, sp)] @ destroy[p]
            L_plus = L_plus + sqrt(6 - m*(m + 1))*step
        weight = (-1)**(2 - m)*threej(2, 2, 2, -m, 0, m)
        U20 = U20 + weight*(create[p] @ destroy[p])
    S_plus = S_plus + create[d_index(m, 1)] @ destroy[d_index(m, -1)]
    pair_create = pair_create + (-1)**m*(
        create[d_index(m, 1)] @ create[d_index(-m, -1)])
S_plus = S_plus + create[10] @ destroy[11]
L_minus, S_minus = L_plus.T.tocsr(), S_plus.T.tocsr()
raising_norm = (L_minus @ L_plus + S_minus @ S_plus).tocsr()
pairing = (pair_create @ pair_create.T).tocsr()

# Coulomb operator taking (d,s) to (d,d), in units of R2
V = zero
for m3 in range(-2, 3):
    for q in range(-2, 3):
        m1, m2 = m3 + q, -q
        if abs(m1) > 2:
            continue
        angular = ((-1)**q*c_element(2, m1, 2, q, 2, m3)
                   * c_element(2, m2, 2, -q, 0, 0))
        for sa in (1, -1):
            for sb in (1, -1):
                V = V + angular*(
                    create[d_index(m1, sa)] @ create[d_index(m2, sb)]
                    @ destroy[s_index(sb)] @ destroy[d_index(m3, sa)])
V = V.tocsr()

# the same operator from the singlet-D pair alone
pair_form = zero
for M in range(-2, 3):
    make_dd, make_ds = zero, zero
    for sp in (1, -1):
        singlet = cg(1, 1, 0, sp, -sp, 0)
        make_ds = make_ds + singlet*(
            create[d_index(M, sp)] @ create[s_index(-sp)])
        for m in range(-2, 3):
            if abs(M - m) <= 2:
                coupling = cg(4, 4, 4, 2*m, 2*(M - m), 2*M)
                make_dd = make_dd + singlet*coupling/sqrt(2)*(
                    create[d_index(m, sp)] @ create[d_index(M - m, -sp)])
    pair_form = pair_form + make_dd @ make_ds.T
assert abs(V + 2/sqrt(35)*pair_form).max() < 1e-12

vacuum = np.zeros(DIM)
vacuum[0] = 1.0
triplet_ds = create[d_index(2, 1)] @ (create[10] @ vacuum)
assert np.abs(V @ triplet_ds).max() < 1e-12


# ---- LS terms as complete multiplets with consistent phases ----
def make_terms(n):
    found = []
    for S2 in range(n % 2, min(n, 10 - n) + 1, 2):
        for L in range(0, 9):
            idx = np.where((count_d == n) & (count_s == 0)
                           & (total_m == L) & (total_spin2 == S2))[0]
            if len(idx) == 0:
                continue
            w, u = np.linalg.eigh(raising_norm[idx][:, idx].toarray())
            top = u[:, w < 1e-8]
            if top.shape[1] == 0:
                continue
            q_small = top.T @ pairing[idx][:, idx].toarray() @ top
            q_values, rotation = np.linalg.eigh(q_small)
            top = top @ rotation
            for j, q_value in enumerate(q_values):
                start = np.zeros(DIM)
                start[idx] = top[:, j]
                start *= np.sign(start[np.argmax(np.abs(start))])
                seniority = [v for v in range(n % 2, min(n, 10 - n) + 1, 2)
                             if abs((n - v)*(12 - n - v)/4 - q_value) < 1e-7]
                assert len(seniority) == 1
                vec = {}
                column = start
                for ms2 in range(S2, -S2 - 1, -2):
                    row = column
                    for M in range(L, -L - 1, -1):
                        vec[(M, ms2)] = row
                        if M > -L:
                            row = L_minus @ row/sqrt(L*(L+1) - M*(M-1))
                    if ms2 > -S2:
                        s, ms = S2/2, ms2/2
                        column = S_minus @ column/sqrt(s*(s+1) - ms*(ms-1))
                found.append({"L": L, "S2": S2, "v": seniority[0],
                              "vec": vec})
    assert sum(len(t["vec"]) for t in found) == (
        factorial(10)//factorial(n)//factorial(10 - n))
    return found


def name(t):
    return f"{t['S2'] + 1}{'SPDFGHIKL'[t['L']]}"


def parentage(n, term, parent):
    L, S2 = term["L"], term["S2"]
    Lp, Sp2 = parent["L"], parent["S2"]
    if abs(S2 - Sp2) != 1 or not abs(Lp - 2) <= L <= Lp + 2:
        return 0.0
    bra, overlap = term["vec"][(L, S2)], 0.0
    for m in range(-2, 3):
        for sp in (1, -1):
            key = (L - m, S2 - sp)
            if key in parent["vec"]:
                factor = (cg(2*Lp, 4, 2*L, 2*(L - m), 2*m, 2*L)
                          * cg(Sp2, 1, S2, S2 - sp, sp, S2))
                added = create[d_index(m, sp)] @ parent["vec"][key]
                overlap += factor*float(bra @ added)
    return (-1)**(n - 1)*overlap/sqrt(n)


def reduced_u2(bra, ket):
    La, Lb = bra["L"], ket["L"]
    if bra["S2"] != ket["S2"] or not abs(La - Lb) <= 2 <= La + Lb:
        return 0.0
    M, key_spin = min(La, Lb), bra["S2"]
    value = bra["vec"][(M, key_spin)] @ (U20 @ ket["vec"][(M, key_spin)])
    return float(value)/((-1)**(La - M)*threej(La, 2, Lb, -M, 0, M))


def direct_element(n, term, parent):
    L, S2, Sp2 = term["L"], term["S2"], parent["S2"]
    ket = np.zeros(DIM)
    for sp in (1, -1):
        key = (L, S2 - sp)
        if key in parent["vec"]:
            ket += (-1)**(n - 1)*cg(Sp2, 1, S2, S2 - sp, sp, S2)*(
                create[s_index(sp)] @ parent["vec"][key])
    assert abs(ket @ ket - 1) < 1e-10
    return float(term["vec"][(L, S2)] @ (V @ ket))


def parent_sum(n, term, start, parents):
    L, rows = term["L"], []
    for p in parents:
        if p["S2"] != start["S2"]:
            continue
        c, u = parentage(n, term, p), reduced_u2(p, start)
        part = -sqrt(2*n/(7*(2*L + 1)))*(-1)**(L + p["L"])*c*u
        if abs(part) > 1e-10:
            rows.append((name(p), c, u, part))
    return sum(r[3] for r in rows), rows


terms = {n: make_terms(n) for n in (1, 2, 3, 4, 8, 9)}
results, pair_counts = {}, {}
for n in (2, 3, 4, 9):
    results[n] = []
    for term in terms[n]:
        coefficients = [parentage(n, term, p) for p in terms[n - 1]]
        assert abs(sum(c*c for c in coefficients) - 1) < 1e-9
        first = next(c for c in coefficients if abs(c) > 1e-8)
        if first < 0:
            term["vec"] = {k: -v for k, v in term["vec"].items()}
        for start in terms[n - 1]:
            if start["L"] != term["L"] or abs(start["S2"]-term["S2"]) != 1:
                continue
            direct = direct_element(n, term, start)
            summed, rows = parent_sum(n, term, start, terms[n - 1])
            assert abs(direct - summed) < 1e-9
            if term["S2"] == n:
                assert abs(direct) < 1e-9
            results[n].append((term, start, direct, rows))
    pair_counts[n] = len(results[n])

# closed form of U2 in d2, signs included
for a in terms[2]:
    for b in terms[2]:
        if a["S2"] == b["S2"]:
            La, Lb = a["L"], b["L"]
            closed = (2*(-1)**Lb*sqrt((2*La + 1)*(2*Lb + 1))
                      * float(wigner_6j(2, La, 2, Lb, 2, 2)))
            assert abs(reduced_u2(a, b) - closed) < 1e-9

two_electron = [r for r in results[2] if name(r[0]) == "1D"]
assert len(two_electron) == 1
coefficient = two_electron[0][2]
assert abs(coefficient + 2/sqrt(35)) < 1e-10
assert len(results[9]) == 1
assert abs(abs(results[9][0][2]) - sqrt(2/35)) < 1e-9
# one parent alone would give the quartets a false coupling
for term, start, direct, rows in results[3]:
    if term["S2"] == 3:
        own = [r[3] for r in rows if r[0] == name(start)]
        assert len(own) == 1 and abs(own[0]) > 1e-3

# ---- model radial functions and R2 ----
zeta_d, zeta_s = 2.5, 1.2
norm_d = sqrt((2*zeta_d)**7/factorial(6))
norm_s = sqrt((2*zeta_s)**9/factorial(8))


def density_dd(r):
    return norm_d**2*r**6*np.exp(-2*zeta_d*r)


def density_ds(r):
    return norm_d*norm_s*r**7*np.exp(-(zeta_d + zeta_s)*r)


def potential_dd(r):
    a = 2*zeta_d
    inner = factorial(8)*gammainc(9, a*r)/a**9/r**3
    outer = factorial(3)*gammaincc(4, a*r)/a**4*r**2
    return norm_d**2*(inner + outer)


R2_hartree = quad(lambda r: density_ds(r)*potential_dd(r), 0, 40,
                  epsabs=1e-13, epsrel=1e-11, limit=200)[0]
g, w = np.polynomial.legendre.leggauss(120)
r_big, w_big = 20*(g + 1), 20*w
ratio, w_ratio = (g + 1)/2, w/2
R, T = np.meshgrid(r_big, ratio, indexing="ij")
integrand = T**2*(density_dd(T*R)*density_ds(R)
                  + density_dd(R)*density_ds(T*R))
R2_double = float(w_big @ integrand @ w_ratio)
assert abs(R2_hartree - R2_double) < 1e-9

to_cm = physical_constants["hartree-inverse meter relationship"][0]/100
R2_cm = R2_hartree*to_cm
coupling_cm = coefficient*R2_cm
gap = 10000.0
levels, mix = np.linalg.eigh([[0.0, coupling_cm], [coupling_cm, gap]])
root = sqrt((gap/2)**2 + coupling_cm**2)
assert np.allclose(levels, [gap/2 - root, gap/2 + root], atol=1e-7)


def clean(value):
    return round(value, 6) + 0.0


print(f"<d||C2||d> = {red_dd:.6f}, <d||C2||s> = {red_ds:.6f} (no unit)")
print(f"d2 1D - ds 1D coupling / R2 = {coefficient:.6f} (no unit)")
print("pairs compared, N=2,3,4,9:", [pair_counts[n] for n in (2, 3, 4, 9)])
print("Couplings in units of R2; v = seniority; rows: parent, cfp, U2, part")
for n in (3, 9):
    for term, start, direct, rows in results[n]:
        print(f"d{n} {name(term)} v={term['v']} - d{n-1}({name(start)})s:"
              f" total {clean(direct):.6f}, square {clean(direct**2):.6f}")
        for label, c, u, part in rows:
            print(f"   {label}: {c:.6f}, {u:.6f}, {part:.6f}")
print(f"model exponents d, s = {zeta_d}, {zeta_s} 1/bohr")
print(f"mean radii d, s = {3.5/zeta_d:.3f}, {4.5/zeta_s:.3f} bohr")
print(f"R2(dd,ds) = {R2_cm:.1f} cm^-1 (= {R2_hartree:.6f} hartree)")
print(f"coupling d2 1D - ds 1D = {coupling_cm:.1f} cm^-1")
print(f"unmixed levels: ds 1D 0, d2 1D {gap:.0f} cm^-1")
print(f"mixed levels = {levels[0]:.1f}, {levels[1]:.1f} cm^-1")
print(f"level shift = {levels[1] - gap:.1f} cm^-1")
print(f"weak-coupling shift V^2/gap = {coupling_cm**2/gap:.1f} cm^-1")
print(f"d2 weight in lower level = {100*mix[1, 0]**2:.2f} percent")
print("success")
```

Printed output:

```
<d||C2||d> = -1.195229, <d||C2||s> = 1.000000 (no unit)
d2 1D - ds 1D coupling / R2 = -0.338062 (no unit)
pairs compared, N=2,3,4,9: [1, 7, 19, 1]
Couplings in units of R2; v = seniority; rows: parent, cfp, U2, part
d3 2P v=3 - d2(3P)s: total 0.507093, square 0.257143
   3P: 0.483046, -0.916515, 0.236643
   3F: -0.516398, 0.979796, 0.270449
d3 2D v=3 - d2(1D)s: total 0.234738, square 0.055102
   1D: 0.566947, -0.428571, 0.100602
   1G: -0.422577, 0.766652, 0.134136
d3 2D v=1 - d2(1D)s: total -0.119523, square 0.014286
   1S: 0.516398, 0.894427, -0.191237
   1D: -0.288675, -0.428571, -0.051224
   1G: -0.387298, 0.766652, 0.122938
d3 2F v=3 - d2(3F)s: total 0.271052, square 0.073469
   3P: -0.632456, 0.979796, 0.216842
   3F: -0.316228, 0.489898, 0.054210
d3 2G v=3 - d2(1G)s: total 0.202031, square 0.040816
   1D: 0.487950, 0.766652, -0.115446
   1G: -0.511766, 2.010178, 0.317477
d3 4P v=3 - d2(3P)s: total 0.000000, square 0.000000
   3P: 0.730297, -0.916515, 0.357771
   3F: 0.683130, 0.979796, -0.357771
d3 4F v=3 - d2(3F)s: total 0.000000, square 0.000000
   3P: 0.447214, 0.979796, -0.153330
   3F: -0.894427, 0.489898, 0.153330
d9 2D v=1 - d8(1D)s: total 0.239046, square 0.057143
   1S: 0.149071, -0.894427, 0.095618
   1D: 0.333333, 0.428571, -0.102448
   1G: -0.447214, 0.766652, 0.245876
model exponents d, s = 2.5, 1.2 1/bohr
mean radii d, s = 1.400, 3.750 bohr
R2(dd,ds) = 18924.5 cm^-1 (= 0.086226 hartree)
coupling d2 1D - ds 1D = -6397.7 cm^-1
unmixed levels: ds 1D 0, d2 1D 10000 cm^-1
mixed levels = -3119.7, 13119.7 cm^-1
level shift = 3119.7 cm^-1
weak-coupling shift V^2/gap = 4093.0 cm^-1
d2 weight in lower level = 19.21 percent
success
```
